# Ideal Characteristic Temperature of a One-Subband Radiative Quantum-Well Laser

## Problem

The threshold current density \(J\) of a laser diode is often described over a limited temperature range by \(J\propto e^{T/T_0}\). The local characteristic temperature is therefore defined by

\[
\frac1{T_0}=\frac{d\ln J}{dT}.
\]

Consider a quantum well of width \(L\) with one electron subband and one hole subband. All recombination is radiative, and the peak material gain at threshold, \(g_{\rm th}\), does not change with temperature.

(a) How does \(J\) depend on \(T\), and what is \(T_0\) at 300 K?

(b) Evaluate the threshold of a 7 nm AlGaInAs well emitting at 1310 nm, the kind of well used in III-V lasers bonded to silicon. Take the rough values \(m_c=0.05\,m_0\), \(m_h=0.15\,m_0\) (in-plane masses under compressive strain), refractive index \(n_r=3.4\), Kane energy \(E_P=22\) eV and \(g_{\rm th}=1500\ \mathrm{cm^{-1}}\).

(c) How does the result compare with the estimate \(J=eBn^2\)?

(d) How far do the effects left out of the model move \(T_0\)?

## Assumptions and conventions

Both subbands are parabolic. Optical transitions conserve the in-plane wavevector \(k\), and the electron and hole envelope functions overlap fully. Electrons and holes share the temperature \(T\), each with its own quasi-Fermi level, and their sheet densities are equal. The masses, index, matrix element and transition energy \(E_g\) between the subband edges are constant. In the optical prefactors the photon energy is set equal to \(E_g\). Line broadening, Coulomb effects and carriers outside the well are omitted.

Carrier energies are measured from the subband edge into the band. The quasi-Fermi levels, measured in the same way and divided by \(kT\), are \(\eta_c\) and \(\eta_h\). The occupations \(f_c\) and \(f_h\) refer to electrons and holes respectively. Current densities are for one well.

## Solution (a): the temperature law

**Carrier density.** Counting both spins, the number of states per area between \(k\) and \(k+dk\) is \(2(2\pi k\,dk)/(2\pi)^2=k\,dk/\pi\). For electrons of energy \(\varepsilon=\hbar^2k^2/2m_c\), we have \(k\,dk=m_c\,d\varepsilon/\hbar^2\). With \(u=\varepsilon/kT\), where \(k\) beside \(T\) denotes Boltzmann's constant,

\[
n=N_c\int_0^\infty\frac{du}{1+e^{u-\eta_c}}
=N_c\ln(1+e^{\eta_c}),\qquad
N_c=\frac{m_ckT}{\pi\hbar^2}.
\]

The integral follows because the integrand is \(-d\ln(1+e^{\eta_c-u})/du\). The occupation at the edge is then

\[
f_c(0)=\frac1{1+e^{-\eta_c}}
=1-\frac1{1+e^{\eta_c}}=1-e^{-n/N_c}.
\]

Holes obey the same relations with \(N_v=m_hkT/\pi\hbar^2\).

**Gain.** For a vertical pair, stimulated emission needs an electron and a hole, while absorption needs both to be absent. The net rate is proportional to

\[
f_cf_h-(1-f_c)(1-f_h)=f_c+f_h-1.
\]

Let the light be polarized in the plane, with vector-potential amplitude \(A_0\) and angular frequency \(\omega\). The coupling is \(e\mathbf A\cdot\mathbf p/m_0\), and the resonant half of the cosine has amplitude \(A_0/2\). The Kane energy is defined by \(E_P=2P^2/m_0\), where \(P\) is the momentum matrix element between the \(S\) and \(X\) band-edge functions. A heavy-hole state \((X\pm iY)/\sqrt2\) has half of \(P^2\) along each in-plane axis, so \(|p_x|^2=m_0E_P/4\).

The pair energy above \(E_g\) is \(E=\hbar^2k^2/2m_r\), with \(1/m_r=1/m_c+1/m_h\). The joint density of states per volume and energy is therefore \(\rho=m_r/(\pi\hbar^2L)\), starting abruptly at \(E=0\). Fermi's golden rule gives the net emission rate per volume

\[
R_{\rm st}=\frac{2\pi}{\hbar}\frac{e^2A_0^2}{4m_0^2}
\frac{m_0E_P}{4}\,\rho\,(f_c+f_h-1).
\]

The intensity is \(I=\tfrac12n_rc\varepsilon_0\omega^2A_0^2\). Gain is power added per volume divided by intensity, so

\[
g=\frac{\hbar\omega R_{\rm st}}I
=\frac{\pi e^2E_P\rho}{4n_rc\varepsilon_0m_0\omega}(f_c+f_h-1).
\]

Inserting \(\rho\) and \(\omega=E_g/\hbar\) gives

\[
g=g_0(f_c+f_h-1),\qquad
g_0=\frac{e^2E_Pm_r}{4n_rc\varepsilon_0\hbar m_0E_gL}.
\]

Both occupations fall with energy, so the peak lies at the subband edge.

**Threshold.** Set \(\gamma=g_{\rm th}/g_0\). Equal densities and the edge occupations turn \(f_c(0)+f_h(0)-1=\gamma\) into

\[
e^{-n/N_c}+e^{-n/N_v}=1-\gamma.
\]

With \(\nu=n/N_c\), this becomes \(e^{-\nu}+e^{-\nu m_c/m_h}=1-\gamma\). The left side falls steadily from 2 to 0, so there is one positive root for \(0\le\gamma<1\). The equation contains no temperature. Hence \(\nu\) is constant, \(n_{\rm th}\propto T\), and \(\eta_c,\eta_h\) are constant. If \(\gamma\geq1\), the subband pair cannot reach threshold at any finite density.

**Spontaneous emission.** For one photon mode in volume \(V\), the squared coupling is \((e/m_0)^2\hbar|\hat{\mathbf e}\cdot\mathbf p|^2/(2\varepsilon_0n_r^2\omega V)\). The number of modes per photon energy, solid angle and polarization is \(Vn_r^3\omega^2/(8\pi^3c^3\hbar)\), with index dispersion neglected. Summing over polarizations and directions gives

\[
\int d\Omega\,\bigl(|\mathbf p|^2-|\hat{\mathbf q}\cdot\mathbf p|^2\bigr)
=4\pi\left(1-\tfrac13\right)|\mathbf p|^2=\frac{8\pi}{3}|\mathbf p|^2,
\]

where \(\hat{\mathbf q}\) is the photon direction. The golden rule then yields

\[
A=\frac{n_r\omega e^2|\mathbf p|^2}
{3\pi\varepsilon_0\hbar m_0^2c^3}
=\frac{n_re^2E_PE_g}{6\pi\varepsilon_0\hbar^2m_0c^3}.
\]

The last form uses \(|\mathbf p|^2=m_0E_P/2\), the sum of the two in-plane parts.

**Current.** A pair emits at rate \(A\) if both carriers are present. At pair energy \(E\), the electron has energy \((m_r/m_c)E\) and the hole \((m_r/m_h)E\). Setting \(x=E/kT\) and \(f(y)=1/(1+e^y)\),

\[
J=eA\,N_r F,\qquad N_r=\frac{m_rkT}{\pi\hbar^2},
\]

\[
F=\int_0^\infty dx\,
f\!\left(\frac{m_r}{m_c}x-\eta_c\right)
f\!\left(\frac{m_r}{m_h}x-\eta_h\right).
\]

Since \(\eta_c\) and \(\eta_h\) are fixed at threshold, \(F\) is fixed. The remaining temperature dependence is the factor \(T\) in \(N_r\). Therefore

\[
J\propto T,\qquad \frac1{T_0}=\frac1T,\qquad T_0=T.
\]

At 300 K, \(T_0=300\) K. No Boltzmann approximation was used. Physically, \(kT\) is the only energy scale in the carrier distributions: heating stretches them over more states while leaving the edge occupations unchanged.

Here \(T_0\) is not a material constant. An exponential drawn through two points of the linear law gives

\[
T_0^{\rm fit}=\frac{T_2-T_1}{\ln(T_2/T_1)}.
\]

Between 293.15 and 353.15 K this is \(60/\ln(353.15/293.15)=322.2\) K.

## Solution (b): the 1310 nm well

The transition energy is 0.9464 eV and \(m_r=0.0375\,m_0\). The combination \(e^2/(4\varepsilon_0\hbar c)\) equals 0.02293, so

\[
g_0=\frac{0.02293\,(22/0.9464)(0.0375)}
{3.4\times7\times10^{-7}\ \mathrm{cm}}
\approx8400\ \mathrm{cm^{-1}}.
\]

Thus \(\gamma=1500/8396=0.179\). At 300 K, \(N_c=5.40\times10^{11}\) and \(N_v=1.62\times10^{12}\ \mathrm{cm^{-2}}\). The threshold equation has the root \(n=8.21\times10^{11}\ \mathrm{cm^{-2}}\), or \(1.17\times10^{18}\ \mathrm{cm^{-3}}\) when divided by \(L\). The edge occupations confirm it:

\[
f_c(0)=1-e^{-1.520}=0.781,\qquad
f_h(0)=1-e^{-0.507}=0.397,
\]

and before rounding their sum exceeds one by 0.179, as required. The lighter electrons are partly degenerate, with \(\eta_c=1.27\), while \(\eta_h=-0.42\).

For the current, \(A=1.024\times10^9\ \mathrm{s^{-1}}\), \(N_r=(m_r/m_c)N_c=4.05\times10^{11}\ \mathrm{cm^{-2}}\) and \(F=0.6015\). Hence

\[
J=(1.602\times10^{-19}\,\mathrm C)(1.024\times10^9\,\mathrm{s^{-1}})
(4.05\times10^{11}\,\mathrm{cm^{-2}})(0.6015)
\approx40\ \mathrm{A/cm^2}.
\]

The mean radiative lifetime \(en/J\) is 3.3 ns. It exceeds \(1/A\), about 1 ns, because a carrier often has no partner at its own wavevector. The current is 33.3 A/cm² at 250 K and 46.6 A/cm² at 350 K, a slope of 0.133 A/(cm² K).

The linear law was tested by summing recombination over wavevector, with the quasi-Fermi levels solved anew at 220, 300 and 380 K. For threshold gains of 0, 1500 and 3750 cm⁻¹, the sums agreed with the scaled formula to within one part in \(10^5\).

## Solution (c): the coefficient \(B\)

In the dilute limit, \(f(y)\approx e^{-y}\). Because \(m_r/m_c+m_r/m_h=1\), the integral becomes \(F=e^{\eta_c+\eta_h}\int_0^\infty e^{-x}dx=e^{\eta_c+\eta_h}\). Also \(n=N_ce^{\eta_c}\) and \(p=N_ve^{\eta_h}\), where \(p\) is the hole sheet density. The emission rate per area is then \(Bnp\), with

\[
B=\frac{AN_r}{N_cN_v}
=\frac{A\pi\hbar^2}{(m_c+m_h)kT}.
\]

This gives \(4.74\times10^{-4}\ \mathrm{cm^2/s}\) at 300 K. A threshold well is not dilute. Defining its effective coefficient by \(J=eB_{\rm th}n^2\), we find

\[
\frac{B_{\rm th}}B=\frac{FN_cN_v}{n^2}=0.78.
\]

Band filling thus lowers the coefficient by 22% relative to the dilute value. The ratio depends on \(\eta_c\), \(\eta_h\) and the masses, so it does not vary with temperature at threshold. Consequently \(B_{\rm th}\propto1/T\), and \(J\propto T^{-1}T^2=T\). Treating \(B\) as constant would give \(J\propto T^2\) and \(T_0=T/2=150\) K, half the value for this model.

## Solution (d): effects outside the ideal model

**Auger recombination.** With volume density \(n/L\), the Auger current per area is \(J_A=eC(n/L)^3L=eCn^3/L^2\). Let \(C\propto e^{-E_a/kT}\). Since \(n\propto T\),

\[
\frac{d\ln J_A}{d\ln T}=3+\frac{E_a}{kT}.
\]

If Auger recombination carries a fraction \(a\) of the total current, weighting the two logarithmic slopes by their shares gives

\[
\frac T{T_0}=(1-a)+a\left(3+\frac{E_a}{kT}\right)
=1+a\left(2+\frac{E_a}{kT}\right).
\]

The rough inputs \(C=3\times10^{-29}\ \mathrm{cm^6/s}\) at 300 K and \(E_a=60\) meV give \(J_A=5.4\) A/cm² and \(a=0.119\). With \(kT=25.85\) meV, the denominator is \(1+0.119(2+2.32)=1.52\), so \(T_0=198\) K. A 12% share of the current removes a third of the ideal \(T_0\).

The other estimates also use rough inputs:

- Barrier electrons: barrier band edge 150 meV above the electron subband edge, 100 nm total thickness, mass \(0.07\,m_0\), lifetime 5 ns. A finite-well estimate with these values places a second electron subband about 0.14 eV above the first, holding about 1% of the well's electrons. It is left out; counting its electrons in the charge balance and in the Auger density \(n\), but not their emission, would lower \(T_0\) in the last row of the table by about 2 K.
- Second hole subband: 45 meV below the first in the valence band; its in-plane mass is taken equal to \(m_h\), and its own emission is neglected. The last row of the table is sensitive to this mass: twice \(m_h\) would give about 129 K and three times \(m_h\) about 116 K.
- Broadening: a line proportional to \(\mathrm{sech}(\Delta E/w)\), where \(\Delta E\) is the distance from line centre and \(w=6.6\) meV at all temperatures.
- Photon energy: \(E_g\) shifts by −0.35 meV/K, \(A\) follows the actual photon energy, and \(g_0\propto1/E_g\) follows the shifting gap (with \(g_0\) held fixed this row would give 321 K).
- Rising loss: \(g_{\rm th}\) increases by 0.2%/K, relative to its 300 K value.

Holes in the well balance the electrons in both the well and the barrier, so with barrier electrons present the well's hole density \(p\) exceeds its electron density \(n\). The joint calculation therefore replaces \(n^3\) in the Auger current by \(np(n+p)/2\), which reduces to \(n^3\) when \(p=n\). This choice matters: keeping \(n^3\) would give 71.3 A/cm² and \(T_0=161\) K in the last row.

Each row below adds the named effect at 300 K, with the other inputs held fixed.

| Case | \(J\) (A/cm²) | \(T_0\) (K) |
|---|---:|---:|
| Ideal | 40.0 | 300 |
| Auger | 45.4 | 198 |
| Barrier electrons | 41.5 | 245 |
| Second hole subband | 39.7 | 304 |
| Broadening | 55.2 | 393 |
| Photon energy | 41.6 | 342 |
| Rising loss | 40.0 | 231 |
| All six effects | 72.7 | 147 |

With this effect alone, barrier electrons number just 6% of those in the well, and their recombination adds 1.5 A/cm². The change in \(T_0\) is much larger in proportion because their population is thermally activated. The barrier edge is taken flat, although electrons in the barrier and their compensating holes in the well bend it. For an undoped barrier of relative permittivity 13 with no field at its outer edges, the bending is 7 to 10 meV; it would raise this row to about 257 K and the last row to about 153 K.

Broadening of fixed width raises both the current and \(T_0\). At the edge, the line averages over energies below \(E_g\), where there are no pair states, and this lowers the gain. The width adds a second energy scale, so \(J=T\,h(w/kT)\) for some function \(h\). Differentiation gives

\[
\frac T{T_0}=1-\frac{d\ln h}{d\ln w}.
\]

The tabulated \(T_0\) implies \(d\ln h/d\ln w=1-300/393=0.24\). Heating reduces \(w/kT\), and with it the ratio of the broadened current to the ideal one. A \(T_0\) above the ideal value therefore does not signify a lower threshold. The rise also depends on the width staying fixed: if \(w\) grew in proportion to \(T\), \(h\) would be constant and \(T_0\) would return to 300 K, and a faster growth would bring it below that.

For rising loss, the ideal law has the form \(J=T\,q(g_{\rm th})\), where \(q\) is a function of the threshold gain. Hence

\[
\frac1{T_0}=\frac1T+
\frac{d\ln J}{d\ln g_{\rm th}}\frac{d\ln g_{\rm th}}{dT}.
\]

The value 231 K corresponds to \(d\ln J/d\ln g_{\rm th}\approx0.5\). The current at 300 K is unchanged because the loss was referred to that temperature.

The effects are not independent. Adding the six separate changes in \(1/T_0\) would predict about 180 K, whereas the joint calculation gives 147 K.

**Comparison with real lasers.** The assumed masses, well width and carrier density are in the usual range for such wells, but the Auger and barrier inputs can vary considerably with design. Lasers near 1310 nm commonly have \(T_0\) of very roughly 50 to 100 K, well below the ideal 300 K and also below the combined estimate. Among the six effects taken one at a time, Auger recombination, barrier electrons and rising loss are those that lower \(T_0\). Band nonparabolicity, not in the table, lowers it slightly: an electron dispersion \(\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m_c\) with \(\alpha\approx0.95\ \mathrm{eV^{-1}}\) brings the ideal value to about 289 K. In the joint calculation the second hole subband lowers it too: without that subband, the other five effects give about 171 K. The remaining difference could come from stronger Auger recombination, a larger required gain, weaker confinement or a line width that grows with temperature, but this calculation does not decide among them. For example, \(w\propto T\), with the same width at 300 K, would lower the combined estimate to about 130 K. For a laser bonded above buried oxide, self-heating can also make the well hotter than the stage; \(T\) in the formulas is the temperature in the well. The numerical output gives the inputs and results in more detail.

## Values computed for the example and the checks

```
Wavelength: 1310 nm
Transition energy: 0.9464 eV
Well width: 7 nm
Electron mass: 0.05 m0
Hole mass: 0.15 m0
Reduced mass: 0.0375 m0
Refractive index: 3.4
Kane energy: 22 eV
Threshold material gain: 1500 cm^-1
Full-inversion gain g0: 8396 cm^-1
Gain ratio g_th/g0: 0.1786
Thermal energy at 300 K: 25.85 meV
N_c at 300 K: 5.4e+11 cm^-2
N_v at 300 K: 1.62e+12 cm^-2
Threshold sheet density at 300 K: 8.206e+11 cm^-2
Threshold volume density at 300 K: 1.172e+18 cm^-3
eta_c: 1.273
eta_h: -0.4162
Electron edge occupation: 0.7812
Hole edge occupation: 0.3974
Pair emission rate A: 1.024e+09 s^-1
Overlap integral F: 0.6015
Radiative lifetime n/R at 300 K: 3.29 ns
J_th at 250 K: 33.3 A/cm^2
J_th at 300 K: 39.96 A/cm^2
J_th at 350 K: 46.62 A/cm^2
Slope J_th/T: 0.1332 A/(cm^2 K)
Ideal local T0 at 300 K: 300.0 K
Ideal T0 fitted from 293.15 to 353.15 K: 322.2 K
T0 if B is wrongly held constant: 150.0 K
Dilute B at 300 K: 0.0004741 cm^2/s
B at threshold / dilute B: 0.7814
Input Auger coefficient at 300 K: 3e-29 cm^6/s
Input Auger activation energy: 60 meV
Auger current at 300 K: 5.42 A/cm^2
Auger share of current: 0.1194
T0 from Auger formula: 197.9 K
Barrier inputs: 150 meV, 100 nm, 0.07 m0, 5 ns
Barrier/well electron ratio: 0.05954
Barrier current at 300 K: 1.523 A/cm^2
Input second hole subband spacing: 45 meV
Input sech line width parameter: 6.6 meV
Input gap slope: -0.35 meV/K
Input relative rise of threshold gain: 0.2 %/K
With Auger: J_th = 45.38 A/cm^2, T0 = 197.9 K
With barrier electrons: J_th = 41.54 A/cm^2, T0 = 244.6 K
With second hole subband: J_th = 39.70 A/cm^2, T0 = 303.6 K
With broadening: J_th = 55.21 A/cm^2, T0 = 393.2 K
With gap shift and photon energy: J_th = 41.63 A/cm^2, T0 = 341.6 K
With rising threshold gain: J_th = 39.96 A/cm^2, T0 = 231.3 K
With all six effects: J_th = 72.71 A/cm^2, T0 = 146.8 K
```
